# Flexoelectric field of a relaxing film: leading estimate and first corrections: a numerical check

```python
"""
Test of the flexoelectric-field estimate E_fl = f * du/dz.
u: in-plane misfit strain; z: distance from substrate; f: effective
flexocoupling coefficient (V); P: polarization; chi: susceptibility.
A strain change of 0.01 over 10 nm gives |mean E_fl| = 1 to 10 MV/m
for f = 1 to 10 V. Energy minimization tests the field and its limits.
Material parameters are rough round inputs for a paraelectric titanate film,
except the coercive field, which is a rough value for a much thicker
ferroelectric film and serves only as a scale.
The background permittivity is taken as that of vacuum; a larger one lowers
the open-circuit field and widens the polarization boundary layers.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k, pi
from scipy.optimize import minimize_scalar

thickness = 10e-9
strain_drop = 0.01
chi = 100.0
inverse_chi = 1 / (epsilon_0 * chi)
gradient_energy = 5e-10       # J m^3/C^2
C11, C12 = 300e9, 100e9      # Pa
Q11, Q12 = 0.10, -0.04       # m^4/C^2
lattice = 0.4e-9
temperature = 300.0
nonlinear = 1e9              # J m^5/C^4, coefficient of P^3 in field
carrier_density = 1e23       # m^-3
coercive_field = 10e6        # V/m
breakdown_field = 100e6      # V/m
band_gap = 3.0               # eV

elements = 1000
z = np.linspace(0, thickness, elements + 1)
dz = z[1] - z[0]
linear_strain = strain_drop * (1 - z / thickness)


def assemble(diagonal, off_diagonal):
    main = np.r_[diagonal, 0] + np.r_[0, diagonal]
    return (np.diag(main) + np.diag(off_diagonal, 1)
            + np.diag(off_diagonal, -1))


def mass_matrix(coefficient):
    return assemble(coefficient * dz / 3, coefficient * dz / 6)


def minimise_polarization(strain, f, circuit, surface=False, stiffness=None):
    """Minimise the discretized energy using linear finite elements."""
    ones = np.ones(elements)
    if stiffness is None:
        stiffness = inverse_chi * ones
    mass = mass_matrix(ones)
    weights = mass.sum(axis=1)
    matrix = mass_matrix(stiffness)
    matrix += assemble(gradient_energy * ones / dz,
                       -gradient_energy * ones / dz)
    matrix += mass / epsilon_0
    if circuit == "short":
        matrix -= np.outer(weights, weights) / (thickness * epsilon_0)
    slope = np.diff(strain) / dz
    middle = (strain[1:] + strain[:-1]) / 2
    share = 0.5 if surface else 1.0
    left = share * f * slope * dz / 2
    right = left.copy()
    if surface:
        left += f * middle / 2
        right -= f * middle / 2
    load = np.r_[left, 0] + np.r_[0, right]
    polarization = np.linalg.solve(matrix, load)
    return polarization, weights @ polarization / thickness


# Bulk field, circuit limits and surface contribution.
gradient = (linear_strain[-1] - linear_strain[0]) / thickness
center = elements // 2
results = []
for f in (1.0, 10.0):
    field = f * gradient
    p_short, mean_short = minimise_polarization(linear_strain, f, "short")
    p_open, mean_open = minimise_polarization(linear_strain, f, "open")
    p_surf, mean_surf = minimise_polarization(
        linear_strain, f, "short", True)
    p_surf_open, mean_surf_open = minimise_polarization(
        linear_strain, f, "open", True)
    open_field = -p_open[center] / epsilon_0
    surface_open_field = -p_surf_open[center] / epsilon_0
    assert np.allclose(p_short, epsilon_0 * chi * field, rtol=1e-6)
    assert np.isclose(open_field, -chi / (1 + chi) * field, rtol=1e-6)
    assert np.isclose(surface_open_field, open_field, rtol=1e-6)
    assert np.isclose(mean_surf / mean_short, 0.5, rtol=1e-6)
    assert np.isclose(mean_surf_open / mean_open, 0.5, rtol=1e-6)
    results.append((f, field, mean_short, open_field,
                    mean_surf, -mean_open * thickness / epsilon_0,
                    -mean_surf_open * thickness / epsilon_0))
assert np.isclose(abs(results[0][1]), 1e6, rtol=1e-10)
assert np.isclose(abs(results[1][1]), 1e7, rtol=1e-10)

# An exponential profile has the same strain drop but a larger field near
# the substrate and a smaller one near the top.
relaxation_length = 5e-9
initial_strain = strain_drop / (1 - np.exp(-thickness / relaxation_length))
exp_strain = initial_strain * np.exp(-z / relaxation_length)
p_exp, mean_exp = minimise_polarization(exp_strain, 10.0, "open")
assert np.isclose(mean_exp, mean_open, rtol=1e-6)
peak_factor = ((thickness / relaxation_length)
               / (1 - np.exp(-thickness / relaxation_length)))
numerical_peak = p_exp[0] / mean_exp
# The polarization boundary layer smooths the endpoint by about one percent.
assert np.isclose(numerical_peak, peak_factor, rtol=0.02)

# Elastic relaxation at a free top surface.
stiffness_tensor = np.array([[C11, C12, C12],
                             [C12, C11, C12],
                             [C12, C12, C11]])


def relax_elastic(in_plane, p=0.0, direction=2):
    spontaneous = np.full(3, Q12 * p**2)
    spontaneous[direction] = Q11 * p**2

    def energy(out_of_plane):
        strain = np.array([in_plane, in_plane, out_of_plane]) - spontaneous
        return 0.5 * strain @ stiffness_tensor @ strain

    answer = minimize_scalar(energy, bracket=(-0.05, 0.05))
    return answer.x, answer.fun


normal_bottom, energy_zero = relax_elastic(strain_drop)
normal_top, _ = relax_elastic(0.0)
normal_ratio = normal_bottom / strain_drop
assert np.isclose(normal_ratio, -2 * C12 / C11, atol=1e-5)
f11 = f12 = 3.0
tensor_field = (f11 * (normal_top - normal_bottom)
                - 2 * f12 * strain_drop) / thickness
f_effective = 2 * (f12 - C12 / C11 * f11)
assert np.isclose(tensor_field, f_effective * gradient, rtol=1e-5)

# Electrostrictive shifts from the curvature of the relaxed elastic energy.
biaxial = C11 + C12 - 2 * C12**2 / C11
shift_out = -4 * biaxial * strain_drop * Q12
shift_in = -2 * biaxial * strain_drop * (Q11 + Q12)
test_p = 0.005
for direction, shift in ((2, shift_out), (0, shift_in)):
    _, energy_p = relax_elastic(strain_drop, test_p, direction)
    curvature = 2 * (energy_p - energy_zero) / test_p**2
    # The finite step leaves a small quartic electrostrictive contribution.
    assert np.isclose(curvature, shift, rtol=2e-3)
    assert inverse_chi + shift > 0
strain_mid = (linear_strain[1:] + linear_strain[:-1]) / 2
strained_stiffness = inverse_chi + shift_out * strain_mid / strain_drop
_, p_strained = minimise_polarization(
    linear_strain, 10.0, "short", stiffness=strained_stiffness)
p_average_formula = results[1][1] / np.mean(strained_stiffness)
# Incomplete uniformity of P gives a correction much smaller than 0.1 percent.
assert np.isclose(p_strained, p_average_formula, rtol=1e-3)

# Sizes of other neglected effects.
p_high = results[1][2]
nonlinear_fraction = nonlinear * p_high**2 / inverse_chi
back_strain = Q11 * p_high**2
dislocation_spacing = lattice / strain_drop
local_gradient = lattice / (2 * pi * (thickness / 2)**2)
debye = np.sqrt(epsilon_0 * (1 + chi) * k * temperature
                / (e**2 * carrier_density))
atomic_f = e / (4 * pi * epsilon_0 * lattice)
potential_high = 10.0 * strain_drop

print(f"Film thickness: {thickness*1e9:.1f} nm")
print(f"Strain drop: {strain_drop*100:.2f} %")
print(f"Mean strain gradient: {gradient:.3e} 1/m")
print(f"Susceptibility: {chi:.0f} (dimensionless)")
print(f"Elastic constants C11, C12: {C11/1e9:.0f}, {C12/1e9:.0f} GPa")
print(f"Electrostriction Q11, Q12: {Q11:.3f}, {Q12:.3f} m^4/C^2")
print(f"Gradient-energy coefficient: {gradient_energy:.1e} J m^3/C^2")
print(f"Lattice spacing: {lattice*1e9:.2f} nm")
print(f"Atomic-scale estimate of f: {atomic_f:.2f} V")
for f, field, p, e_open, p_surface, v_open, v_surface in results:
    print(f"f = {f:.0f} V: E_fl = {field/1e6:.3f} MV/m")
    print(f"  E_fl converted: {field/1e5:.1f} kV/cm")
    print(f"  Potential scale f*strain: {f*strain_drop*1e3:.1f} mV")
    print(f"  Short-circuit P: {p*100:.4f} uC/cm2")
    print(f"  Open-circuit Maxwell field: {e_open/1e6:.3f} MV/m")
    print(f"  Short-circuit mean P with surface term: {p_surface*100:.4f} uC/cm2")
    print(f"  Open integral of E, no surface term: {v_open*1e3:.2f} mV")
    print(f"  Open integral of E, with surface term: {v_surface*1e3:.2f} mV")
print(f"Exponential relaxation length: {relaxation_length*1e9:.1f} nm")
print(f"Interface-to-mean field ratio, formula: {peak_factor:.3f}")
print(f"Interface-to-mean ratio, minimization: {numerical_peak:.3f}")
print(f"Normal-to-in-plane strain ratio: {normal_ratio:.4f}")
print(f"Tensor example f11, f12: {f11:.1f}, {f12:.1f} V")
print(f"Tensor example effective f: {f_effective:.2f} V")
print(f"Tensor example field: {tensor_field/1e6:.3f} MV/m")
print(f"Biaxial modulus: {biaxial/1e9:.1f} GPa")
print(f"Unstrained inverse susceptibility: {inverse_chi:.3e} V m/C")
print(f"Out-of-plane shift at full strain: {shift_out:.3e} V m/C")
print(f"In-plane shift at full strain: {shift_in:.3e} V m/C")
print(f"P at f=10 V with electrostriction: {p_strained*100:.4f} uC/cm2")
print(f"Change of P by electrostriction: {(p_strained/p_high-1)*100:.1f} %")
print(f"Nonlinear coefficient: {nonlinear:.1e} J m^5/C^4")
print(f"Nonlinear/linear field at f=10 V: {nonlinear_fraction*100:.4f} %")
print(f"Electrostrictive back-strain: {back_strain*100:.5f} %")
print(f"Misfit-dislocation spacing scale: {dislocation_spacing*1e9:.1f} nm")
print(f"Dislocation gradient scale at 5 nm: {local_gradient:.3e} 1/m")
print(f"Local/mean gradient scale: {local_gradient/abs(gradient):.2f}")
print(f"Temperature, kT/e: {temperature:.0f} K, {k*temperature/e*1e3:.2f} mV")
print(f"Carrier density: {carrier_density/1e6:.1e} cm^-3")
print(f"Debye screening length: {debye*1e9:.1f} nm")
print(f"Rough coercive field of a thicker ferroelectric film: {coercive_field/1e6:.0f} MV/m")
print(f"Field/coercive at f=10 V: {abs(results[1][1])/coercive_field:.2f}")
print(f"Rough breakdown field: {breakdown_field/1e6:.0f} MV/m")
print(f"Field/breakdown at f=10 V: {abs(results[1][1])/breakdown_field:.2f}")
print(f"Rough band gap: {band_gap:.1f} eV")
print(f"Potential energy/band gap at f=10 V: {potential_high/band_gap:.4f}")
print("verified")
```

Output:

```
Film thickness: 10.0 nm
Strain drop: 1.00 %
Mean strain gradient: -1.000e+06 1/m
Susceptibility: 100 (dimensionless)
Elastic constants C11, C12: 300, 100 GPa
Electrostriction Q11, Q12: 0.100, -0.040 m^4/C^2
Gradient-energy coefficient: 5.0e-10 J m^3/C^2
Lattice spacing: 0.40 nm
Atomic-scale estimate of f: 3.60 V
f = 1 V: E_fl = -1.000 MV/m
  E_fl converted: -10.0 kV/cm
  Potential scale f*strain: 10.0 mV
  Short-circuit P: -0.0885 uC/cm2
  Open-circuit Maxwell field: 0.990 MV/m
  Short-circuit mean P with surface term: -0.0443 uC/cm2
  Open integral of E, no surface term: 9.90 mV
  Open integral of E, with surface term: 4.95 mV
f = 10 V: E_fl = -10.000 MV/m
  E_fl converted: -100.0 kV/cm
  Potential scale f*strain: 100.0 mV
  Short-circuit P: -0.8854 uC/cm2
  Open-circuit Maxwell field: 9.901 MV/m
  Short-circuit mean P with surface term: -0.4427 uC/cm2
  Open integral of E, no surface term: 99.01 mV
  Open integral of E, with surface term: 49.50 mV
Exponential relaxation length: 5.0 nm
Interface-to-mean field ratio, formula: 2.313
Interface-to-mean ratio, minimization: 2.283
Normal-to-in-plane strain ratio: -0.6667
Tensor example f11, f12: 3.0, 3.0 V
Tensor example effective f: 4.00 V
Tensor example field: -4.000 MV/m
Biaxial modulus: 333.3 GPa
Unstrained inverse susceptibility: 1.129e+09 V m/C
Out-of-plane shift at full strain: 5.333e+08 V m/C
In-plane shift at full strain: -4.000e+08 V m/C
P at f=10 V with electrostriction: -0.7164 uC/cm2
Change of P by electrostriction: -19.1 %
Nonlinear coefficient: 1.0e+09 J m^5/C^4
Nonlinear/linear field at f=10 V: 0.0069 %
Electrostrictive back-strain: 0.00078 %
Misfit-dislocation spacing scale: 40.0 nm
Dislocation gradient scale at 5 nm: 2.546e+06 1/m
Local/mean gradient scale: 2.55
Temperature, kT/e: 300 K, 25.85 mV
Carrier density: 1.0e+17 cm^-3
Debye screening length: 38.0 nm
Rough coercive field of a thicker ferroelectric film: 10 MV/m
Field/coercive at f=10 V: 1.00
Rough breakdown field: 100 MV/m
Field/breakdown at f=10 V: 0.10
Rough band gap: 3.0 eV
Potential energy/band gap at f=10 V: 0.0333
verified
```
